\section*{Trap density from the DLTS capacitance step, with the edge region}

\section{Form of the answer from dimensions}

A depletion layer of uniform charge density $qN$, permittivity $\varepsilon$ and total band bending $V$ (in volts) contains one length, $\sqrt{\varepsilon V/(qN)}$. Its width $W$ is therefore proportional to $N^{-1/2}$ at fixed $V$. A parallel-plate capacitance, proportional to $1/W$, varies as $N^{1/2}$. If trap emission raises the charge density everywhere from $qN_s$ to $q(N_s+N_T)$, the capacitances before and after emission obey
\begin{equation}
\frac{C_0}{C_\infty}=\left(1+\frac{N_T}{N_s}\right)^{-1/2},\qquad
\frac{C_0-C_\infty}{C_\infty}\simeq-\frac{N_T}{2N_s}\quad(N_T\ll N_s).
\label{eq:uniform}
\end{equation}
Dimensions thus fix even the factor $1/2$. In a real layer some traps do not change state. Two more lengths then enter: the width $W_P$ during the filling pulse and the width $\lambda$ of an edge region where traps stay filled. With $W_R$ the steady width at reverse bias, the small-density law must take the form
\begin{equation}
\frac{\Delta C}{C_\infty}\simeq-\frac{N_T}{2N_s}\,
F\!\left(\frac{\lambda}{W_R},\frac{W_P}{W_R}\right),\qquad \Delta C=C_0-C_\infty ,
\label{eq:form}
\end{equation}
with $F\to1$ when both ratios vanish. The task is to find $F$.

\section{Model and conventions}

The junction is a Schottky diode of area $A$ on n-type material, with the metal at $x=0$. In deep-level transient spectroscopy (DLTS) a pulse of lower reverse bias fills electron traps. The bias is then restored, and the capacitance is followed while the traps emit. Here $C_0$ is the value just after the pulse and $C_\infty$ the value after emission is complete.

The density $N_s$ is the uniform net positive density of the depleted layer \emph{with all traps filled}. Each emission adds a charge $+q$, whether the trap goes from neutral to positive or from negative to neutral, so one formula serves both kinds. Electrons are nondegenerate, holes are absent, and leakage does not refill traps.

Let $u(x)\ge0$ be the local band bending in volts, with $u(0)=V$ and $u=0$ in the neutral bulk. With electron density $n$ and trap occupation $f$,
\begin{equation}
u''=\frac{q}{\varepsilon}\left[N_s-n+N_T(1-f)\right],\qquad
n=N_s e^{-u/V_t},\qquad V_t=\frac{kT}{q}.
\label{eq:poisson}
\end{equation}

\section{Depletion width and capacitance}

\subsection{The electron tail}

Near the edge the traps are filled, so $f=1$. Multiplying \eqref{eq:poisson} by $u'$ and integrating from the bulk, where $u=u'=0$, gives
\begin{equation}
\tfrac12u'^2=\frac{qN_s}{\varepsilon}\left[u-V_t\left(1-e^{-u/V_t}\right)\right].
\end{equation}
Once $u\gg V_t$ the exponential is negligible and $u'^2=(2qN_s/\varepsilon)(u-V_t)$. The field magnitude $-u'$ is then linear in $x$. Define $W$ as the point where this line extrapolates to zero:
\begin{equation}
-u'=\frac{qN_s}{\varepsilon}(W-x),\qquad
u=V_t+\frac{qN_s}{2\varepsilon}(W-x)^2 .
\label{eq:parabola}
\end{equation}
The electron tail has the sole effect of adding the constant $V_t$.

\subsection{Adding the empty traps}

Continue the parabola \eqref{eq:parabola} to the metal and call the difference between the true $u$ and this parabola $d(x)$. Since $n$ is negligible where traps are empty, $d''=(qN_T/\varepsilon)(1-f)$, with $d=d'=0$ on the bulk side. Two integrations, the second by parts, give
\begin{equation}
d'(0)=-\frac{qN_T}{\varepsilon}\int_0^{W}(1-f)\,dx,\qquad
d(0)=\frac{qN_T}{\varepsilon}\int_0^{W}x(1-f)\,dx .
\end{equation}
Hence
\begin{equation}
V-V_t=\frac{q}{\varepsilon}\left[\frac{N_sW^2}{2}+N_T\int_0^{W}x(1-f)\,dx\right].
\label{eq:moment}
\end{equation}
A trap counts in proportion to its distance from the metal. Traps near the depletion edge therefore weigh most, which is why losing them matters.

\subsection{Capacitance}

The charge is $Q=-\varepsilon A\,u'(0)=qA[N_sW+N_T\int(1-f)dx]$. If $f$ does not follow the test signal,
\begin{equation}
dQ=qN_sA\,dW,\qquad dV=\frac{qN_s}{\varepsilon}W\,dW,\qquad
C=\frac{dQ}{dV}=\frac{\varepsilon A}{W}.
\label{eq:cap}
\end{equation}
The condition is that the emission rate $e_n$ be far below the angular test frequency. The empty traps enter $C$ through $W$ alone.

\section{The edge region}

Traps capture at the rate $c\,n$, where $c$ is the capture cross-section times the mean thermal speed, and emit at the rate $e_n$. Detailed balance gives $e_n=c\,n_1$, where $n_1$ is the electron density at which the Fermi level meets the trap level. Let $\Delta=E_F-E_T$ be measured in the neutral bulk, with any degeneracy factor absorbed in $E_T$. Then
\begin{equation}
f=\frac{n}{n+n_1},\qquad n_1=N_se^{-\Delta/kT}.
\label{eq:occupation}
\end{equation}
Half the traps are filled where $n=n_1$, that is, where $u=\Delta/q$. By \eqref{eq:parabola} this point lies at $x=W-\lambda$ with
\begin{equation}
\boxed{\;\lambda=\left[\frac{2\varepsilon(\Delta-kT)}{q^2N_s}\right]^{1/2}\;}
\label{eq:lambda}
\end{equation}
provided $\Delta\gg kT$. Between $W-\lambda$ and $W$ most traps stay filled. The half of this region nearer the metal is depleted of electrons by ordinary standards, yet enough remain there to keep the traps occupied. Equation \eqref{eq:lambda} contains neither the bias nor $N_T$, because few traps in the edge region are empty.

The occupation changes smoothly, not abruptly. Near the crossing $x_1=W-\lambda$ the field is $qN_s\lambda/\varepsilon$, so $1-f=[1+e^{(x-x_1)/s}]^{-1}$ with $s=L_D^2/\lambda$, where $L_D=\sqrt{\varepsilon V_t/(qN_s)}$ is the Debye length. Integration by parts turns $\int x(1-f)\,dx$ into an average of $x^2/2$ over the step. As a function of $u$, the step has its centre at $\Delta/q$ and the variance $\pi^2V_t^2/3$. By \eqref{eq:parabola}, the second derivative of $x^2/2$ with respect to $u$ at the crossing is $(s/V_t)^2(1+x_1/\lambda)=(s/V_t)^2\,W/\lambda$. Expanding to second order therefore gives
\begin{equation}
\int_0^W x(1-f)\,dx\simeq\frac{x_1^2}{2}+\frac{\pi^2s^2}{6}\,\frac{W}{\lambda}\qquad(x_1\gg s,\ \Delta\gg kT,\ N_T\ll N_s).
\end{equation}
The last term grows with the bias, so it does not cancel exactly from the difference taken next. It is small, however, and is dropped from here on. In the worked example below it changes that difference by less than 0.1\%.

\section{The capacitance step}

After a long pulse the traps are empty for $x<W_P-\lambda$. This occupation is still in place when the reverse bias returns, and the width is then $W_0$. After emission the traps are empty for $x<W_R-\lambda$. The bending $V$ is the same in both states, so \eqref{eq:moment} gives
\begin{equation}
W_0^2+\frac{N_T}{N_s}(W_P-\lambda)^2
=W_R^2+\frac{N_T}{N_s}(W_R-\lambda)^2 .
\end{equation}
Dividing by $W_R^2$ and using $W_0/W_R=C_\infty/C_0$ yields
\begin{equation}
\boxed{\;\frac{C_\infty^2}{C_0^2}=1+\frac{N_T}{N_s}F,\qquad
F=\frac{(W_R-\lambda)^2-(W_P-\lambda)^2}{W_R^2}\;}
\label{eq:main}
\end{equation}
No expansion in $N_T/N_s$ has been made. Solving for the trap density gives
\begin{equation}
N_T=\frac{N_s}{F}\left(\frac{C_\infty^2}{C_0^2}-1\right).
\label{eq:invert}
\end{equation}
For small density, $(1+aF)^{-1/2}=1-aF/2+3a^2F^2/8-\dots$ with $a=N_T/N_s$. The first-order term is \eqref{eq:form}.

If $W_P<\lambda$, the pulse fills nearly all traps, and $W_P-\lambda$ is replaced by zero.

\subsection{Widths when they are not measured}

In either steady state, with $S=2\varepsilon(V-V_t)/(qN_s)$ for the bending concerned, \eqref{eq:moment} reads $W^2+a(W-\lambda)^2=S$. Collecting powers gives $(1+a)W^2-2a\lambda W+a\lambda^2-S=0$. The positive root is
\begin{equation}
W=\frac{a\lambda+\sqrt{(1+a)S-a\lambda^2}}{1+a}.
\label{eq:width}
\end{equation}

\subsection{Limits}

To lowest order in $a$, every width is proportional to the square root of a voltage. With $U_R=V_R^{\rm tot}-V_t$ and $U_P=V_P^{\rm tot}-V_t$ for the total bendings at reverse bias and during the pulse, and $U_\Delta=\Delta/q-V_t$,
\begin{equation}
F\simeq\frac{(\sqrt{U_R}-\sqrt{U_\Delta})^2-(\sqrt{U_P}-\sqrt{U_\Delta})^2}{U_R}.
\label{eq:voltage}
\end{equation}
The permittivity cancels, and the doping remains only through the Fermi level. When the pulse term is negligible, $F\simeq1-2\sqrt{U_\Delta/U_R}$ at large bias. The correction falls as the inverse square root of the voltage, so raising the bias removes it slowly. In the other direction, writing the numerator of \eqref{eq:main} as $(W_R-W_P)(W_R+W_P-2\lambda)$ shows that the signal vanishes linearly as the pulse bias approaches the reverse bias.

\section{Worked example}

The parameters are round, rough values in the regime of an n-type GaN Schottky diode: relative permittivity 9.5, effective mass $0.2$ electron masses, barrier 1.0~eV, $N_s=2\times10^{16}$~cm$^{-3}$ and $N_T=2\times10^{14}$~cm$^{-3}$. The trap lies 0.6~eV below the conduction band and has a capture cross-section of $10^{-15}$~cm$^2$. The radius is 150~$\mu$m, the temperature 330~K and the reverse bias 10~V, with a pulse to 0~V.

The band density $N_c=2(2\pi m^*kT/h^2)^{3/2}$ is $2.59\times10^{18}$~cm$^{-3}$, and $kT=0.02844$~eV. Then
\begin{align}
E_C-E_F&=kT\ln(N_c/N_s)=0.138\ \text{eV},\\
\Delta&=0.600-0.138=0.462\ \text{eV},\\
V_{bi}&=1.000-0.138=0.862\ \text{V}.
\end{align}
With $L_D=27.3$~nm, equation \eqref{eq:lambda} gives
\begin{equation}
\lambda=L_D\sqrt{\frac{2(\Delta-kT)}{kT}}=27.3\sqrt{\frac{2\times0.433}{0.02844}}\ \text{nm}=151\ \text{nm}.
\end{equation}
Equation \eqref{eq:width} gives $W_R=752$~nm and $W_P=209$~nm, so
\begin{equation}
F=\frac{(752-151)^2-(209-151)^2}{752^2}=0.633 .
\end{equation}
The linear law predicts $\Delta C/C_\infty=-0.01\times0.633/2=-0.00317$, and \eqref{eq:main} gives $-0.00315$. The uniform law would give $-0.00500$.

For comparison, \eqref{eq:poisson} was solved numerically by finite differences (0.5~nm spacing, Newton iteration) with the smooth occupation \eqref{eq:occupation}. The capacitance was taken as the difference quotient of charge and voltage at frozen $f$. This calculation uses neither $W$ nor $\lambda$. It gives $C_\infty=7.909$~pF and $C_0=7.884$~pF, a step of $-24.9$~fF or $-0.00315$ relative to $C_\infty$. The half-filled point lies 151~nm from the edge $\varepsilon A/C_\infty$.

Treat these capacitances as data, with $N_s$ and $\lambda$ known. The uniform law returns
\begin{equation}
N_T=2\times(2\times10^{16})\times0.00315=1.26\times10^{14}\ \text{cm}^{-3}
=1.26\times10^{20}\ \text{m}^{-3},
\end{equation}
which is 37\% below the true density. Equation \eqref{eq:invert} returns $2.00\times10^{14}$~cm$^{-3}$ ($2.00\times10^{20}$~m$^{-3}$).

\subsection{Other cases}

\emph{Partial pulse.} If the pulse stops at 5~V reverse bias, all else fixed, $F$ drops to 0.354. The formula and the numerical solution both give a step of $-0.00177$.

\emph{High trap density.} At $N_T/N_s=0.2$ the formula gives $-0.0563$ and the numerical solution $-0.0564$. The linear law, with $F$ taken at zero trap density, overestimates the numerical step by 3.1\% at $N_T/N_s=0.05$ and by 6.3\% at 0.10. Most of this is the next series term, $3aF/4=2.4\%$ at $a=0.05$. The rest arises because the traps also shrink $W_R$ and so lower $F$.

\emph{Uniform limit.} With all traps switched by hand from filled to empty up to an abrupt edge placed at the depletion width $W$, the numerical step is $-0.00476$, about 4\% smaller in magnitude than the $-0.00496$ given by the unexpanded form in \eqref{eq:uniform}. A deviation of order $L_D/W_R=0.036$ is expected, since electrons in the tail partly screen the trap charge placed there. The value depends on where the edge is cut: moving it $3L_D$ further into the bulk gives $-0.00494$. The edge formula avoids this error because its empty traps end well before the tail.

\emph{Voltage and temperature.} At 100~V reverse bias $F=0.872$, so a 13\% correction remains. At 10~V, $F$ is 0.627 at 300~K and 0.649 at 400~K.

\section{Use on real devices}

The doping and trap density above are plausible for GaN layers, but 10~V is far below the working voltage of a power diode. The formula also presumes a uniform layer. It does not apply directly to current collapse in a lateral transistor, where the trapped charge is nonuniform and the channel is a thin sheet.

\textbf{Leakage} can change the result strongly, because it refills traps. A leakage electron density $n=n_1$ in the layer keeps half the traps filled. At an assumed drift velocity of $10^7$~cm/s and the zero-field emission rate, this corresponds to $qn_1v=0.003$~A/cm$^2$ and roughly halves the step. At one tenth of that current, $f=0.1/1.1$, a loss of about 9\%. These thresholds would rise if the field sped emission more than capture.

\textbf{Pulse length.} At the crossing point the occupation relaxes at the rate $cn+e_n=2e_n$. With $e_n=45$~s$^{-1}$ a full pulse must be long compared with 11~ms. Numerically, a 1~ms pulse reduces the step by 0.5\% and a 1~$\mu$s pulse by 2.8\%, relative to the long pulse. The loss is small because a pulse to 0~V leaves the unfilled traps close to the metal, where they weigh little. For the partial pulse to 5~V reverse bias the same pulse lengths cost about 5\% and 25\% of the step.

\textbf{Field-enhanced emission.} The largest field, $qN_sW_R/\varepsilon=0.29$~MV/cm, is about a tenth of a rough breakdown field of 3~MV/cm. For a trap that is positive when empty, the Poole--Frenkel lowering $\sqrt{q\mathcal E/(\pi\varepsilon)}$, in volts, corresponds to 0.13~eV at this field $\mathcal E$. For emission along the field, the factor $e^{0.132/0.0284}$ is a gain of about 100 near the metal. Averaged over all directions, with the rate unchanged against the field, the gain is about 18. These values use the static permittivity; with a high-frequency relative permittivity of about 5.35 the averaged gain would be about 66. Thermally assisted tunnelling speeds emission further. For a trap without a Coulomb tail the barrier is triangular. The Boltzmann gain times the tunnelling factor through it peaks at about 1.8, but the rate contains this product integrated over energy in units of $kT$. The product stays near or above 1 over a range of about $4kT$, so the gain in rate is about 8. This factor does not multiply the Poole--Frenkel gain: for the Coulombic trap, a one-dimensional WKB estimate raises the gain along the field from about 100 to about 200. These effects distort the time course. They leave the end states unchanged provided that the field speeds capture by the same factor as emission, as detailed balance requires where the electrons are in equilibrium with the bulk. The full step is still obtained if $C_0$ is recorded before the fast part decays, here within much less than $1/(100e_n)\approx0.2$~ms, a limit that tunnelling shortens further.

\textbf{Smaller effects.} The degeneracy measure $N_s/N_c$ is 0.8\%. Donors 20~meV deep would be 3\% neutral in the bulk, which shifts the Fermi level by about $0.03\,kT$. Raising the effective mass by 10\% changes $F$ from 0.633 to 0.634. The ratio of $W_R$ to the diode radius, which sets the scale of lateral fringing, is 0.5\%.

\section{Procedure}

\begin{enumerate}
\item Obtain $N_s$, $A$ and the trap energy. If the traps reach their steady state at each bias, the slope of a capacitance--voltage curve gives $N_s+N_T(1-\lambda/W)$ by \eqref{eq:moment}, not $N_s$. The trap part must then be subtracted unless $N_T\ll N_s$. Compute $\Delta$ at the temperature of the measurement, then $\lambda$ from \eqref{eq:lambda}.
\item Record $C_0$, $C_\infty$ and the capacitance $C_P$ at the end of the pulse. Set $W_R=\varepsilon A/C_\infty$ and $W_P=\varepsilon A/C_P$. If $C_P$ is unavailable, use \eqref{eq:width}, starting from $a=0$ and iterating.
\item Compute $F$ from \eqref{eq:main} and $N_T$ from \eqref{eq:invert}.
\end{enumerate}
The input must be the full step. A rate window that samples a single-exponential transient at $t_1$ and $t_2$ delivers $C(t_1)-C(t_2)=\Delta C\,(e^{-e_nt_1}-e^{-e_nt_2})$, which must first be divided by the bracket. For the present model this division is approximate, because traps near the crossing relax faster than $e_n$, at the rate $cn+e_n$. For $t_2=2t_1$ and $e_nt_1=\ln2$ the result is low by 1\% in the worked example and by 2\% at $N_T/N_s=0.2$. Field-enhanced emission matters more: the direction-averaged Poole--Frenkel gain spreads the rates across the layer and lowers the peak window signal of the example by about 9\%.
